# Vacuum Level and 1/A Eigenvalue Shift of a Neutral Periodic Wire: test program

```python
"""Result under test: a neutral wire along z, axisymmetric after averaging over z,
has the cell-averaged potential  phi_av = -(pi/A) M  relative to vacuum, where
A is the cell cross-section and M = integral of r^2 rho d^2r (charge density rho,
electrons negative).  Eigenvalues computed with the average electrostatic
potential set to zero are then shifted by  -pi e M / A  relative to vacuum.
Internal units: hartree atomic units (e = 1).  Printed units: nm and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import i0, k0
from pyscf import gto, scf, dft

BOHR = const.physical_constants["Bohr radius"][0] * 1e9          # nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]    # eV

# ---------- model wire: isolated (radial) against periodic cells ----------
line_density_nm, core_nm, well_nm, well_ev = 20.0, 0.04, 0.10, 30.0
line_density = line_density_nm * BOHR
core, well_width = core_nm / BOHR, well_nm / BOHR
well_depth = well_ev / HARTREE


def isolated_wire(step=0.01, radius=15.0):
    """Self-consistent lowest level with the potential zero in the vacuum."""
    r = (np.arange(int(radius / step)) + 0.5) * step
    edge = r + step / 2
    background = r * np.exp(-(r / core) ** 2)
    background *= line_density / background.sum()
    well = -well_depth * np.exp(-(r / well_width) ** 2)
    off_diagonal = -edge[:-1] / (2 * step**2 * np.sqrt(r[:-1] * r[1:]))
    electrons, old_level = background.copy(), 0.0
    for _ in range(100):
        shell_charge = background - electrons
        field = 2 * np.cumsum(shell_charge) / edge
        phi = np.cumsum((field * step)[::-1])[::-1]
        level, state = eigh_tridiagonal(1 / step**2 + well - phi, off_diagonal,
                                        select="i", select_range=(0, 0))
        if abs(level[0] - old_level) < 1e-8:
            break
        old_level = level[0]
        electrons = 0.5 * electrons + 0.5 * line_density * state[:, 0] ** 2
    else:
        raise AssertionError("radial self-consistency not reached")
    moment = np.sum(r**2 * shell_charge)
    potential_integral = np.sum(2 * np.pi * r * step * phi)
    return level[0], moment, potential_integral


def periodic_wire(side, points):
    """Same wire in a square cell, electrostatic G = 0 term dropped."""
    step = side / points
    x = (np.arange(points) - points // 2) * step
    r2 = x[:, None] ** 2 + x[None, :] ** 2
    g = 2 * np.pi * np.fft.fftfreq(points, step)
    g2 = g[:, None] ** 2 + g[None, :] ** 2
    g2_poisson = g2.copy()
    g2_poisson[0, 0] = np.inf
    background = np.exp(-r2 / core**2)
    background *= line_density / (background.sum() * step**2)
    well = -well_depth * np.exp(-r2 / well_width**2)
    electrons, old_level = background.copy(), 0.0
    start = np.exp(-r2 / 4).ravel()
    for _ in range(100):
        rho_g = np.fft.fft2(background - electrons)
        phi = np.fft.ifft2(4 * np.pi * rho_g / g2_poisson).real
        potential = well - phi

        def apply_h(vector):
            psi = vector.reshape(points, points)
            kinetic = np.fft.ifft2(0.5 * g2 * np.fft.fft2(psi)).real
            return (kinetic + potential * psi).ravel()

        operator = LinearOperator((points**2, points**2), matvec=apply_h,
                                  dtype=float)
        level, state = eigsh(operator, k=1, which="SA", v0=start, ncv=30,
                             tol=1e-9)
        if abs(level[0] - old_level) < 1e-7:
            return level[0]
        old_level, start = level[0], state[:, 0]
        new = line_density * state[:, 0].reshape(points, points) ** 2 / step**2
        electrons = 0.5 * electrons + 0.5 * new
    raise AssertionError("periodic self-consistency not reached")


level_vac, model_moment, phi_integral = isolated_wire()
assert abs(phi_integral / (-np.pi * model_moment) - 1) < 1e-3
print("MODEL WIRE")
print(f"electrons per length = {line_density_nm:.1f} 1/nm")
print(f"background width = {core_nm:.2f} nm, well width = {well_nm:.2f} nm")
print(f"well depth = {well_ev:.1f} eV")
print(f"second moment M = {model_moment * BOHR:.5f} e nm")
print(f"level relative to vacuum = {level_vac * HARTREE:.4f} eV")
inverse_areas, cell_levels = [], []
for side_nm, points in ((0.7, 36), (1.0, 50)):
    side = side_nm / BOHR
    level_cell = periodic_wire(side, points)
    shift = level_cell - level_vac
    predicted = -np.pi * model_moment / side**2
    # tolerance covers the finite radial step and residual image overlap
    assert abs(shift / predicted - 1) < 5e-3
    inverse_areas.append(1 / side**2)
    cell_levels.append(level_cell)
    print(f"side {side_nm:.1f} nm: zero-average level = "
          f"{level_cell * HARTREE:.4f} eV")
    print(f"   shift found = {shift * HARTREE:.4f} eV, "
          f"formula = {predicted * HARTREE:.4f} eV")
slope = (cell_levels[0] - cell_levels[1]) / (inverse_areas[0] - inverse_areas[1])
extrapolated = cell_levels[1] - slope * inverse_areas[1]
assert abs(extrapolated - level_vac) < 2e-4
print(f"two-cell extrapolated level = {extrapolated * HARTREE:.4f} eV")

# ---------- real example: chain of CO2 molecules along z ----------
bond_nm, period_nm = 0.116, 0.55
bond, period = bond_nm / BOHR, period_nm / BOHR


def molecules(centres, basis):
    atoms = []
    for z in centres:
        atoms += [("C", (0, 0, z)), ("O", (0, 0, z - bond)),
                  ("O", (0, 0, z + bond))]
    return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)


def solve(mol, functional=None, fitted=True):
    if functional is None:
        mean_field = scf.RHF(mol)
    else:
        mean_field = dft.RKS(mol)
        mean_field.xc = functional
        mean_field.grids.level = 2
    if fitted:
        mean_field = mean_field.density_fit()
    mean_field.kernel()
    assert mean_field.converged
    return mean_field.make_rdm1()


def charge_moments(mol, density_matrix):
    """Second moments xx, yy, zz of the total charge density."""
    integrals = mol.intor("int1e_rr").reshape(9, mol.nao, mol.nao)[[0, 4, 8]]
    electronic = np.einsum("xij,ji->x", integrals, density_matrix)
    nuclear = mol.atom_charges() @ mol.atom_coords() ** 2
    return nuclear - electronic


def radial_moment(mol, density_matrix):
    return charge_moments(mol, density_matrix)[:2].sum()


small = molecules([0.0], "aug-cc-pvdz")
large = molecules([0.0], "aug-cc-pvtz")
pair = molecules([-period / 2, period / 2], "aug-cc-pvdz")
moment_small_exact = radial_moment(small, solve(small, fitted=False))
moment_small = radial_moment(small, solve(small))
moment_pbe = radial_moment(small, solve(small, "PBE"))
moment_pair = radial_moment(pair, solve(pair)) / 2
dm_large = solve(large)
q_xx, q_yy, q_zz = charge_moments(large, dm_large)
moment = q_xx + q_yy
fit_change = moment_small / moment_small_exact - 1
basis_change = moment / moment_small - 1
pbe_change = moment_pbe / moment_small - 1
chain_change = 2 * (moment_pair / moment_small - 1)   # two neighbours each
assert abs(fit_change) < 2e-3 and abs(basis_change) < 0.03
assert abs(q_xx - q_yy) < 1e-4 * abs(q_xx)

# The molecule as a cloud of quadrature charges plus point nuclei.
grid = dft.gen_grid.Grids(large)
grid.level = 4
grid.build()
orbitals = dft.numint.eval_ao(large, grid.coords)
electron_weights = grid.weights * dft.numint.eval_rho(large, orbitals, dm_large)
keep = np.abs(electron_weights) > 1e-13
electron_weights = electron_weights[keep]
assert abs(electron_weights.sum() - large.nelectron) < 2e-3
electron_weights *= large.nelectron / electron_weights.sum()  # exact neutrality
positions = np.vstack([grid.coords[keep], large.atom_coords()])
charges = np.concatenate([-electron_weights, large.atom_charges()])


def cell_potential(points, side, places, harmonic=0, smear=1.0):
    """Fourier sum for the periodic potential without its G = 0 term.

    harmonic = 0 gives the z-average, harmonic = n the n-th cosine amplitude.
    A narrow Gaussian average about each place speeds up convergence; it leaves
    a potential obeying Laplace's equation unchanged.
    """
    g = 2 * np.pi / side * np.arange(int(7 / smear * side / (2 * np.pi)) + 2)
    g_z = 2 * np.pi * harmonic / period
    cos_x = np.cos(np.outer(g, points[:, 0]))
    cos_y = np.cos(np.outer(g, points[:, 1]))
    rho_g = (cos_x * (charges * np.cos(g_z * points[:, 2]))) @ cos_y.T
    g2 = g[:, None] ** 2 + g[None, :] ** 2 + g_z**2
    if harmonic == 0:
        g2[0, 0] = np.inf
    count = np.where(g > 0, 2.0, 1.0)
    terms = 4 * np.pi / (side**2 * period) * rho_g / g2
    terms *= np.exp(-(smear**2) * g2 / 2) * np.outer(count, count)
    if harmonic:
        terms *= 2
    return [np.cos(g * x) @ terms @ np.cos(g * y) for x, y in places]


print("CO2 CHAIN, Hartree-Fock, aug-cc-pVTZ, free-molecule densities")
print(f"C-O distance = {bond_nm:.3f} nm, repeat = {period_nm:.2f} nm")
print(f"radial moment per molecule = {moment * BOHR**2:.5f} e nm^2")
print(f"second moment M = {moment / period * BOHR:.5f} e nm")
shift_times_area = -np.pi * moment / period * HARTREE * BOHR**2
print(f"shift times area = {shift_times_area:.4f} eV nm^2")
moment_si = moment / period * BOHR * 1e-9 * const.e
for side_nm in (1.5, 2.0, 3.0):
    side = side_nm / BOHR
    face, corner = cell_potential(positions, side,
                                  [(side / 2, 0), (side / 2, side / 2)])
    predicted = -np.pi * moment / (side**2 * period)
    # tolerance covers the numerical quadrature of the electron density
    assert abs(-face / predicted - 1) < 3e-3
    assert abs(-corner / predicted - 1) < 3e-3
    shift_si = -moment_si / (4 * const.epsilon_0 * (side_nm * 1e-9) ** 2)
    assert abs(shift_si / (predicted * HARTREE) - 1) < 1e-6
    print(f"side {side_nm:.1f} nm: formula shift = {predicted * HARTREE:.5f} eV")
    print(f"   Fourier sum: face = {-face * HARTREE:.5f} eV, "
          f"corner = {-corner * HARTREE:.5f} eV")
print(f"side for 0.01 eV shift = {np.sqrt(shift_times_area / 0.01):.2f} nm")

side = 1.5 / BOHR
wire_shift = -np.pi * moment / (side**2 * period)
isotropic = -2 * np.pi / 3 * (q_xx + q_yy + q_zz) / (side**2 * period)
assert abs(isotropic / wire_shift - 1) > 0.02
print(f"isotropic-molecule formula at 1.5 nm = {isotropic * HARTREE:.5f} eV")

# First z-harmonic at the cell face against the decaying Bessel-function law.
ripple = cell_potential(positions, side, [(side / 2, 0)], harmonic=1)[0]
g_z = 2 * np.pi / period
distance = np.hypot(positions[:, 0], positions[:, 1])
source = np.sum(charges * i0(g_z * distance) * np.cos(g_z * positions[:, 2]))
images = sum(k0(g_z * np.hypot(side / 2 - i * side, j * side))
             for i in range(-4, 6) for j in range(-5, 6))
ripple_law = 4 / period * source * images
assert abs(ripple / ripple_law - 1) < 0.02
print(f"z-ripple amplitude at 1.5 nm face = {abs(ripple) * HARTREE:.6f} eV")
print(f"   Bessel-function law = {abs(ripple_law) * HARTREE:.6f} eV")

# A common tilt of all molecules breaks the axial symmetry.
tilt_degrees = 20.0
tilt = np.radians(tilt_degrees)
tilted = positions.copy()
tilted[:, 0] = positions[:, 0] * np.cos(tilt) + positions[:, 2] * np.sin(tilt)
tilted[:, 2] = positions[:, 2] * np.cos(tilt) - positions[:, 0] * np.sin(tilt)
faces = [(side / 2, 0), (0, side / 2)]
upright_x, upright_y = cell_potential(positions, side, faces)
tilted_x, tilted_y = cell_potential(tilted, side, faces)
tilted_moment = q_xx * np.cos(tilt) ** 2 + q_zz * np.sin(tilt) ** 2 + q_yy
tilted_mean = -np.pi * tilted_moment / (side**2 * period)
assert abs(tilted_x - tilted_y) > 20 * abs(upright_x - upright_y)
assert abs(-(tilted_x + tilted_y) / 2 / tilted_mean - 1) < 5e-3
print(f"tilt {tilt_degrees:.0f} deg, 1.5 nm: x face = {-tilted_x * HARTREE:.5f} eV, "
      f"y face = {-tilted_y * HARTREE:.5f} eV")
print(f"   formula with tilted moment = {tilted_mean * HARTREE:.5f} eV")

print("RELATIVE CHANGES OF THE MOMENT (and so of the shift)")
print(f"aug-cc-pVDZ to aug-cc-pVTZ = {100 * basis_change:.3f} %")
print(f"density fitting, aug-cc-pVDZ = {100 * fit_change:.4f} %")
print(f"Hartree-Fock to PBE, aug-cc-pVDZ = {100 * pbe_change:.2f} %")
print(f"two neighbours, from a pair, aug-cc-pVDZ = {100 * chain_change:.2f} %")
print("OK")
```

Printed output:

```
MODEL WIRE
electrons per length = 20.0 1/nm
background width = 0.04 nm, well width = 0.10 nm
well depth = 30.0 eV
second moment M = -0.04385 e nm
level relative to vacuum = -21.1931 eV
side 0.7 nm: zero-average level = -20.7887 eV
   shift found = 0.4045 eV, formula = 0.4048 eV
side 1.0 nm: zero-average level = -20.9947 eV
   shift found = 0.1984 eV, formula = 0.1984 eV
two-cell extrapolated level = -21.1927 eV
CO2 CHAIN, Hartree-Fock, aug-cc-pVTZ, free-molecule densities
C-O distance = 0.116 nm, repeat = 0.55 nm
radial moment per molecule = -0.06164 e nm^2
second moment M = -0.11208 e nm
shift times area = 0.5070 eV nm^2
side 1.5 nm: formula shift = 0.22534 eV
   Fourier sum: face = 0.22534 eV, corner = 0.22534 eV
side 2.0 nm: formula shift = 0.12676 eV
   Fourier sum: face = 0.12676 eV, corner = 0.12676 eV
side 3.0 nm: formula shift = 0.05634 eV
   Fourier sum: face = 0.05634 eV, corner = 0.05634 eV
side for 0.01 eV shift = 7.12 nm
isotropic-molecule formula at 1.5 nm = 0.25142 eV
z-ripple amplitude at 1.5 nm face = 0.001149 eV
   Bessel-function law = 0.001149 eV
tilt 20 deg, 1.5 nm: x face = 0.23993 eV, y face = 0.21991 eV
   formula with tilted moment = 0.22992 eV
RELATIVE CHANGES OF THE MOMENT (and so of the shift)
aug-cc-pVDZ to aug-cc-pVTZ = -0.297 %
density fitting, aug-cc-pVDZ = 0.0083 %
Hartree-Fock to PBE, aug-cc-pVDZ = 0.33 %
two neighbours, from a pair, aug-cc-pVDZ = 0.11 %
OK
```
